# Why iron-boron lifetime curves cross at an iron-independent injection level: a numerical check

```python
"""
Result under test: lifetime curves of boron-doped silicon before and after
dissociation of iron-boron pairs cross at an excess electron density
  x* = [(p0+p1)/cn + (n0+n1)/cp, pair minus interstitial]
       / [1/cn + 1/cp, interstitial minus pair],
which does not contain the total iron density.
Symbols: cn, cp capture coefficients (cm3/s); n1, p1 carrier densities with
the Fermi level at the defect level; n0, p0 dark densities; x excess electrons.
All densities are in cm^-3. Material parameters are illustrative.
The pair's electron capture cross section is about ten times commonly reported
values; with 3e-15 cm2 the crossing at 1e16 boron is about twice as high and
rises much more strongly with doping.
The independent road solves defect occupancy and charge neutrality at finite
iron density and locates the crossing by root finding.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

KB_EV = const.k / const.e
GAP = 1.12                       # eV
NC300, NV300 = 2.9e19, 3.1e19    # effective densities of states at 300 K
VN, VP = 2.0e7, 1.6e7            # thermal velocities, cm/s
IRON_HEIGHT = 0.38               # interstitial donor level above Ev, eV
IRON_SN, IRON_SP = 5e-14, 7e-17  # capture cross sections, cm2
PAIR_DEPTH = 0.23                # pair acceptor level below Ec, eV
PAIR_SN, PAIR_SP = 3e-14, 2e-15  # capture cross sections, cm2
MU_N, MU_P = 1100.0, 400.0       # mobilities, cm2/Vs


class Silicon:
    """Boron-doped silicon with interstitial iron and iron-boron pairs."""

    def __init__(self, boron=1e16, temp=300.0, pair_depth=PAIR_DEPTH,
                 iron_sp=IRON_SP):
        kt = KB_EV * temp
        nc = NC300 * (temp / 300.0) ** 1.5
        nv = NV300 * (temp / 300.0) ** 1.5
        self.boron, self.kt, self.nv = boron, kt, nv
        self.ni2 = nc * nv * np.exp(-GAP / kt)

        def level(sn, sp, below_ec):
            return (sn * VN, sp * VP, nc * np.exp(-below_ec / kt),
                    nv * np.exp(-(GAP - below_ec) / kt))

        self.iron = level(IRON_SN, iron_sp, GAP - IRON_HEIGHT)
        self.pair = level(PAIR_SN, PAIR_SP, pair_depth)
        self.p0 = self.dark_holes(0.0, 0.0)
        self.n0 = self.ni2 / self.p0

    @staticmethod
    def filled(level, n, p):
        """Steady electron occupancy from balance of capture and emission."""
        cn, cp, n1, p1 = level
        gain = cn * n + cp * p1
        loss = cn * n1 + cp * p
        return gain / (gain + loss), loss / (gain + loss)

    def charge(self, n, p, total, paired):
        """Net positive charge density; a neutral pair hides one acceptor."""
        fill_pair, _ = self.filled(self.pair, n, p)
        _, empty_iron = self.filled(self.iron, n, p)
        n_pair, n_iron = total * paired, total * (1 - paired)
        return (p - n - (self.boron - n_pair) - n_pair * fill_pair
                + n_iron * empty_iron)

    def dark_holes(self, total, paired):
        return brentq(lambda p: self.charge(self.ni2 / p, p, total, paired),
                      0.5 * self.boron, 2 * self.boron, xtol=1e-3, rtol=1e-14)

    def state(self, x, total, paired):
        """Defect recombination rate (cm^-3 s^-1) and excess hole density."""
        dark = self.dark_holes(total, paired)
        n = self.ni2 / dark + x
        top = 2 * (self.boron + x + total)
        p = brentq(lambda q: self.charge(n, q, total, paired),
                   0.5 * self.boron, top, xtol=1e-3, rtol=1e-14)
        rate = 0.0
        for level, dens in ((self.pair, total * paired),
                            (self.iron, total * (1 - paired))):
            full, empty = self.filled(level, n, p)
            rate += dens * level[1] * (p * full - level[3] * empty)
        return rate, p - dark

    def other(self, x):
        """Other recombination per excess electron, s^-1."""
        carriers = self.boron + x
        return 1 / 500e-6 + 5e-15 * carriers + 1e-30 * carriers ** 2

    def total_rate(self, x, total, paired):
        return self.state(x, total, paired)[0] + x * self.other(x)

    def slowness(self, level, x):
        cn, cp, n1, p1 = level
        return (self.n0 + n1 + x) / cp + (self.p0 + p1 + x) / cn

    def per_defect(self, level, x):
        """Derived recombination rate per defect and per excess electron."""
        return (self.n0 + self.p0 + x) / self.slowness(level, x)

    def slope_gap(self):
        return (1 / self.iron[0] + 1 / self.iron[1]
                - 1 / self.pair[0] - 1 / self.pair[1])

    def formula(self):
        """Derived crossing density."""
        return ((self.slowness(self.pair, 0.0) - self.slowness(self.iron, 0.0))
                / self.slope_gap())


def crossing(si, total, before=1.0, after=0.0, extra=0.0):
    """Crossing from the full model; extra = added other recombination."""
    def gap(logx):
        x = np.exp(logx)
        return (si.total_rate(x, total, after) / x + extra
                - si.total_rate(x, total, before) / x)
    return np.exp(brentq(gap, np.log(1e12), np.log(1e16), xtol=1e-11))


si = Silicon()
xstar = si.formula()

# Derived rate per defect against the full model in the dilute limit
for x in (1e12, 1e14, 1e16):
    for level, paired in ((si.iron, 0.0), (si.pair, 1.0)):
        direct = si.state(x, 1e9, paired)[0] / (1e9 * x)
        assert abs(direct / si.per_defect(level, x) - 1) < 1e-4

# Dissociation leaves the dark hole density practically unchanged
dark_change = abs(si.dark_holes(1e13, 1.0) - si.dark_holes(1e13, 0.0))
assert dark_change < 0.01 * 1e13

# Crossing does not depend on total iron
irons = (1e10, 1e11, 1e12, 1e13)
full_cross = [crossing(si, t) for t in irons]
for t, xc in zip(irons, full_cross):
    assert abs(xc / xstar - 1) < 1e-4 + 10 * t / si.boron

# Incomplete pairing and incomplete dissociation leave it in place
partial = crossing(si, 1e11, 0.9, 0.3)
assert abs(partial / xstar - 1) < 1e-3

# Away from the crossing the difference of inverse lifetimes scales with iron
diffs = [(si.total_rate(1e15, t, 0.0) - si.total_rate(1e15, t, 1.0)) / 1e15
         for t in (1e11, 1e12)]
assert abs(diffs[1] / diffs[0] - 10) < 0.1

# Other doping, other temperature, and a deeper pair level
variants = {"boron 1e15": Silicon(boron=1e15),
            "boron 1e17": Silicon(boron=1e17),
            "310 K": Silicon(temp=310.0),
            "pair level moved to Ec-0.50 eV": Silicon(pair_depth=0.50)}
for v in variants.values():
    assert abs(crossing(v, 1e10) / v.formula() - 1) < 1e-3
assert variants["pair level moved to Ec-0.50 eV"].formula() < 0.2 * xstar


def sign_changes(sample):
    grid = np.logspace(11, 17, 61)
    d = [sample.state(x, 1e10, 0.0)[0] - sample.state(x, 1e10, 1.0)[0]
         for x in grid]
    return int(np.sum(np.diff(np.sign(d)) != 0))


# One crossing normally; none if interstitial iron captured holes as fast
fast = Silicon(iron_sp=PAIR_SP)
count_normal, count_fast = sign_changes(si), sign_changes(fast)
assert count_normal == 1 and count_fast == 0 and fast.formula() < 0

# Changed other recombination makes the crossing depend on iron
extra = 500.0
moved = [crossing(si, t, extra=extra) for t in (1e11, 1e12)]
linear = [extra * si.slowness(si.iron, xstar) ** 2
          / (t * (si.n0 + si.p0 + xstar) * si.slope_gap())
          for t in (1e11, 1e12)]
assert abs((moved[1] - full_cross[2]) / linear[1] - 1) < 0.05
assert moved[0] - xstar > 5 * (moved[1] - xstar) > 0


def apparent_crossing(total):
    """Crossing on the photoconductance scale, trapped charge included."""
    def rate(app, paired):
        def miss(x):
            holes = si.state(x, total, paired)[1]
            return (MU_N * x + MU_P * holes) / (MU_N + MU_P) - app
        x = brentq(miss, 0.1 * app, 1.001 * app, rtol=1e-12)
        return si.total_rate(x, total, paired)
    return brentq(lambda a: (rate(a, 0.0) - rate(a, 1.0)) / a,
                  3e13, 1e15, rtol=1e-10)


apparent = [apparent_crossing(t) for t in irons[1:]]
assert abs(apparent[1] / xstar - 1) < 0.01

THICK, DIFF = 0.018, 30.0        # wafer thickness cm, diffusivity cm2/s


def gradient_crossing(total, diffusivity):
    """Crossing in depth-averaged density, all carriers made at the front."""
    scale = 1e14

    def profile(back, paired):
        def rhs(_, y):
            x = y[0] * scale
            loss = (total * (paired * si.per_defect(si.pair, x)
                             + (1 - paired) * si.per_defect(si.iron, x))
                    + si.other(x))
            return [y[1], THICK ** 2 * loss * y[0] / diffusivity, y[0]]
        end = solve_ivp(rhs, (0, 1), [back, 0.0, 0.0], method="DOP853",
                        rtol=1e-9, atol=1e-12).y[:, -1]
        return end[2], end[1]

    def flux(mean, paired):
        back = brentq(lambda b: profile(b, paired)[0] - mean,
                      1e-3 * mean, mean, rtol=1e-10)
        return profile(back, paired)[1]

    return scale * brentq(lambda m: flux(m, 0.0) / flux(m, 1.0) - 1,
                          0.3 * xstar / scale, 3 * xstar / scale, rtol=1e-6)


# Very fast diffusion must bring back the uniform result
assert abs(gradient_crossing(1e11, 1e5) / xstar - 1) < 2e-3
graded = [gradient_crossing(t, DIFF) for t in (1e11, 1e12)]
assert abs(graded[1] / xstar - 1) > abs(graded[0] / xstar - 1)

# Diffusion-limited re-pairing time with the Coulomb capture radius
iron_diff = 1e-3 * np.exp(-0.66 / si.kt)     # cm2/s
repair = (11.7 * const.epsilon_0 * const.k * 300.0
          / (const.e ** 2 * iron_diff * 1e-4 * si.boron * 1e6))
pair_donor_p1 = si.nv * np.exp(-0.10 / si.kt)
pair_positive = si.p0 / (si.p0 + pair_donor_p1)

print(f"Inputs: boron {si.boron:.1e} cm^-3, T 300 K, gap {GAP} eV")
print(f"Nc, Nv at 300 K: {NC300:.1e}, {NV300:.1e} cm^-3")
print(f"thermal velocity, electrons, holes: {VN:.1e}, {VP:.1e} cm/s")
print(f"Fe_i level Ev+{IRON_HEIGHT} eV; sigma_n, sigma_p: "
      f"{IRON_SN:.1e}, {IRON_SP:.1e} cm2")
print(f"FeB level Ec-{PAIR_DEPTH} eV; sigma_n, sigma_p: "
      f"{PAIR_SN:.1e}, {PAIR_SP:.1e} cm2")
for name, lev in (("Fe_i", si.iron), ("FeB", si.pair)):
    print(f"{name}: cn {lev[0]:.3e}, cp {lev[1]:.3e} cm3/s; "
          f"n1 {lev[2]:.3e}, p1 {lev[3]:.3e} cm^-3")
    print(f"{name}: 1/cn {1/lev[0]:.4e}, 1/cp {1/lev[1]:.4e} s/cm3")
    print(f"{name}: S at zero injection {si.slowness(lev, 0.0):.4e} s/cm6")
    print(f"{name}: k at low injection {si.per_defect(lev, 0.0):.3e}, "
          f"high-injection limit {1/(1/lev[0]+1/lev[1]):.3e} cm3/s")
print(f"denominator of crossing formula: {si.slope_gap():.4e} s/cm3")
print(f"CROSSING, closed formula: {xstar:.4e} cm^-3")
print(f"k of either defect there: {si.per_defect(si.iron, xstar):.3e} cm3/s")
print(f"Fe_i filled with electrons there: "
      f"{100*si.filled(si.iron, xstar, si.p0+xstar)[0]:.1f} %")
print(f"other recombination there: {si.other(xstar):.0f} s^-1")
for t, xc in zip(irons, full_cross):
    u = si.total_rate(xc, t, 0.0)
    print(f"iron {t:.0e} cm^-3: full-model crossing {xc:.4e} cm^-3, "
          f"lifetime {1e6*xc/u:.2f} us, generation {u:.2e} cm^-3 s^-1")
for x in (1e13, 1e15):
    tb, ta = (1e6 * x / si.total_rate(x, 1e12, f) for f in (1.0, 0.0))
    print(f"iron 1e12, excess {x:.0e} cm^-3: lifetime before {tb:.2f} us, "
          f"after {ta:.2f} us")
print(f"paired fraction 0.9 to 0.3, iron 1e11: crossing {partial:.4e} cm^-3")
for name, v in variants.items():
    print(f"{name}: crossing {v.formula():.3e} cm^-3")
print(f"number of crossings: normal {count_normal}, "
      f"Fe_i hole capture as fast as FeB {count_fast}")
for t, xm, sh in zip((1e11, 1e12), moved, linear):
    print(f"other recombination +{extra:.0f} s^-1 after, iron {t:.0e}: "
          f"crossing {xm:.3e}, first-order shift {sh:.2e} cm^-3")
print(f"dark hole change on dissociation, positive pairs neglected, iron 1e13: {dark_change:.1e} cm^-3")
print(f"mobilities, electrons, holes: {MU_N:.0f}, {MU_P:.0f} cm2/Vs")
for t, a in zip(irons[1:], apparent):
    print(f"photoconductance crossing, iron {t:.0e}: {a:.4e} cm^-3 "
          f"({100*(a/xstar-1):+.2f} %)")
print(f"wafer thickness {1e4*THICK:.0f} um, diffusivity {DIFF:.0f} cm2/s")
for t, g in zip((1e11, 1e12), graded):
    print(f"front-surface generation, iron {t:.0e}: mean-density crossing "
          f"{g:.3e} cm^-3 ({100*(g/xstar-1):+.1f} %)")
print(f"re-pairing time at 300 K (rough): {repair/60:.0f} min")
print(f"pairs in the neglected positive state: {100*pair_positive:.1f} %")
print(f"hole degeneracy measure p0/Nv: {si.p0/si.nv:.1e}")
print("done: every assertion held")
```

Printed output:

```
Inputs: boron 1.0e+16 cm^-3, T 300 K, gap 1.12 eV
Nc, Nv at 300 K: 2.9e+19, 3.1e+19 cm^-3
thermal velocity, electrons, holes: 2.0e+07, 1.6e+07 cm/s
Fe_i level Ev+0.38 eV; sigma_n, sigma_p: 5.0e-14, 7.0e-17 cm2
FeB level Ec-0.23 eV; sigma_n, sigma_p: 3.0e-14, 2.0e-15 cm2
Fe_i: cn 1.000e-06, cp 1.120e-09 cm3/s; n1 1.074e+07, p1 1.281e+13 cm^-3
Fe_i: 1/cn 1.0000e+06, 1/cp 8.9286e+08 s/cm3
Fe_i: S at zero injection 1.0013e+22 s/cm6
Fe_i: k at low injection 9.987e-07, high-injection limit 1.119e-09 cm3/s
FeB: cn 6.000e-07, cp 3.200e-08 cm3/s; n1 3.968e+15, p1 3.468e+04 cm^-3
FeB: 1/cn 1.6667e+06, 1/cp 3.1250e+07 s/cm3
FeB: S at zero injection 1.4067e+23 s/cm6
FeB: k at low injection 7.109e-08, high-injection limit 3.038e-08 cm3/s
denominator of crossing formula: 8.6094e+08 s/cm3
CROSSING, closed formula: 1.5176e+14 cm^-3
k of either defect there: 6.969e-08 cm3/s
Fe_i filled with electrons there: 93.0 %
other recombination there: 2154 s^-1
iron 1e+10 cm^-3: full-model crossing 1.5176e+14 cm^-3, lifetime 350.78 us, generation 4.33e+17 cm^-3 s^-1
iron 1e+11 cm^-3: full-model crossing 1.5176e+14 cm^-3, lifetime 109.61 us, generation 1.38e+18 cm^-3 s^-1
iron 1e+12 cm^-3: full-model crossing 1.5177e+14 cm^-3, lifetime 13.92 us, generation 1.09e+19 cm^-3 s^-1
iron 1e+13 cm^-3: full-model crossing 1.5189e+14 cm^-3, lifetime 1.43 us, generation 1.06e+20 cm^-3 s^-1
iron 1e12, excess 1e+13 cm^-3: lifetime before 13.67 us, after 1.89 us
iron 1e12, excess 1e+15 cm^-3: lifetime before 15.26 us, after 69.71 us
paired fraction 0.9 to 0.3, iron 1e11: crossing 1.5176e+14 cm^-3
boron 1e15: crossing 1.448e+14 cm^-3
boron 1e17: crossing 2.214e+14 cm^-3
310 K: crossing 2.093e+14 cm^-3
pair level moved to Ec-0.50 eV: crossing 7.733e+12 cm^-3
number of crossings: normal 1, Fe_i hole capture as fast as FeB 0
other recombination +500 s^-1 after, iron 1e+11: crossing 1.649e+14, first-order shift 1.21e+13 cm^-3
other recombination +500 s^-1 after, iron 1e+12: crossing 1.530e+14, first-order shift 1.21e+12 cm^-3
dark hole change on dissociation, positive pairs neglected, iron 1e13: 1.3e+10 cm^-3
mobilities, electrons, holes: 1100, 400 cm2/Vs
photoconductance crossing, iron 1e+11: 1.5175e+14 cm^-3 (-0.01 %)
photoconductance crossing, iron 1e+12: 1.5175e+14 cm^-3 (-0.01 %)
photoconductance crossing, iron 1e+13: 1.5174e+14 cm^-3 (-0.01 %)
wafer thickness 180 um, diffusivity 30 cm2/s
front-surface generation, iron 1e+11: mean-density crossing 1.518e+14 cm^-3 (-0.0 %)
front-surface generation, iron 1e+12: mean-density crossing 1.517e+14 cm^-3 (-0.1 %)
re-pairing time at 300 K (rough): 34 min
pairs in the neglected positive state: 1.5 %
hole degeneracy measure p0/Nv: 3.2e-04
done: every assertion held
```
